# Counting inequivalent silicon sites in 4H, 6H and 15R silicon carbide

A supercell calculation of a phosphorus donor in silicon carbide begins with a choice: which silicon atoms must be replaced, one at a time, to cover all the different donors? The hexagonal cells of 4H, 6H and 15R hold 4, 6 and 15 silicon atoms, but 2, 3 and 5 substitutions suffice. The same numbers limit how many different ionization energies such donors can bring to the charge balance of a device layer.

Two silicon atoms are called equivalent here if some symmetry operation of the perfect crystal carries one to the other. The sixfold screw axis gives the counts for 4H and 6H. Its absence does not by itself give five for 15R: cubic 3C also lacks the axis and has one silicon site. The five needs an argument of its own.

## Structure and allowed operations

Let the in-plane lattice $\Lambda$ be generated by $\mathbf a_1=a(1,0)$ and $\mathbf a_2=a(-\tfrac12,\tfrac{\sqrt3}{2})$, and define

$$
\mathbf t=\frac{\mathbf a_1+2\mathbf a_2}{3}=a\left(0,\tfrac1{\sqrt3}\right).
$$

Silicon layer $m$ lies at height $mh$, with its atoms at the lateral positions $k_m\mathbf t+\Lambda$. The values $k_m=0,1,2$ are the letters A, B, C, and they count modulo 3 because $3\mathbf t$ is a lattice vector. Each silicon atom has a carbon atom vertically above it, at distance $3h/4$. Neighbouring layers have different letters, so the stacking is described by steps

$$
s_m=\pm1,\qquad s_m\equiv k_{m+1}-k_m \pmod 3 .
$$

The three polytypes are

- 4H: ABCB, steps $++--$;
- 6H: ABCACB, steps $+++---$;
- 15R: ABCACBCABACABCB, steps $+++--$ three times.

Equal layer spacing is assumed for now. Rough dimensions are $a=0.308$ nm and $h=0.252$ nm.

**The basal plane is preserved.** A symmetry operation maps the lattice of translations onto itself and keeps lengths. A translation that raises the crystal by $r$ layers leaves the steps unchanged, $s_{m+r}=s_m$. The smallest such $r$ is 4, 6 and 5 for 4H, 6H and 15R, so every out-of-plane lattice vector is at least $4h=1.008$ nm long. The six shortest lattice vectors, of length $a$, therefore all lie in the basal plane, and every operation keeps that plane.

In 3C this argument fails. There $r=1$, and for the ideal ratio $h=a\sqrt{2/3}$ the tilted vector has length $\sqrt{h^2+a^2/3}=a$, equal to the in-plane ones.

**The vertical direction is not reversed.** A reversal would give each silicon atom a carbon neighbour at $3h/4$ below it. The carbon planes below a silicon atom lie at depths $h/4,\,5h/4,\,9h/4,\ldots$, so there is none.

Every operation thus has the form

$$
(\boldsymbol\rho,z)\longrightarrow(R\boldsymbol\rho+\boldsymbol\tau,\;z+rh),
$$

with $r$ an integer, since silicon planes go to silicon planes. The linear part $R$ is one of the twelve in-plane operations of the triangular lattice, which form the group $6mm$.

## First derivation: shifts of the stacking sequence

### How an operation acts on the letters

The points $\mathbf t+\Lambda$ and $-\mathbf t+\Lambda$ are the two kinds of triangle centre in the lattice. Each $R$ sends triangle centres to triangle centres, so

$$
R\mathbf t\equiv e\,\mathbf t\pmod\Lambda,\qquad e=\pm1 .
$$

For a rotation by $60^\circ$,

$$
R\mathbf t=a\left(-\tfrac12,\tfrac1{2\sqrt3}\right)=\mathbf a_2-\mathbf t ,
$$

because $\tfrac{\sqrt3}{2}-\tfrac1{\sqrt3}=\tfrac1{2\sqrt3}$. Hence $e=-1$. The mirror $x\to-x$ leaves $\mathbf t$ fixed and has $e=+1$. These two operations generate $6mm$, and the signs multiply when operations are combined. The rotations by $0^\circ$, $120^\circ$, $240^\circ$ and three of the mirrors have $e=+1$; they form the group $3m$. The other six operations have $e=-1$.

### The shift rule

If an operation carries layer $m$ to layer $m+r$, the lateral positions must agree:

$$
e\,k_m\mathbf t+\boldsymbol\tau\equiv k_{m+r}\mathbf t\pmod\Lambda .
$$

Writing this for $m+1$ and subtracting removes $\boldsymbol\tau$:

$$
e\,s_m\equiv s_{m+r}\pmod 3 .
$$

Both sides are $\pm1$, so their difference lies between $-2$ and $2$. The one multiple of 3 in that range is zero, and therefore

$$
\boxed{\,s_{m+r}=e\,s_m\quad\text{for all }m\,}
$$

Conversely, suppose this holds for some $r$ and $e$. Take any $R$ with that $e$ and set $\boldsymbol\tau=(k_r-e\,k_0)\mathbf t$. Layer 0 then lands on layer $r$. Since the steps agree, so does every further layer, above and below. The carbon atoms follow because each sits above its silicon atom. The rule is thus necessary and sufficient.

Allowed shifts can be added and reversed, so they are the multiples of a smallest positive shift $r_0$. Atoms within one layer are joined by in-plane translations. Two silicon atoms are then equivalent exactly when their layer numbers differ by a multiple of $r_0$, and

$$
\text{number of silicon sites}=r_0 .
$$

### What the screw axis proves

Let the shortest translation straight along the $c$ axis span $n$ layers. A $6_3$ axis combines a $60^\circ$ rotation with a rise of $c/2$. It is an operation with shift $n/2$ and $e=-1$.

Let $e_0$ be the sign belonging to $r_0$. Since $n/2$ is an allowed shift, $n/2=jr_0$ for a positive integer $j$. Applying the shift rule $j$ times gives the sign $e_0^{\,j}$, which must equal $-1$. Hence $e_0=-1$.

Two smallest shifts then restore the steps, $s_{m+2r_0}=s_m$. They also restore the letters, because for any starting layer $q$

$$
\sum_{m=q}^{q+2r_0-1}s_m=\sum_{m=q}^{q+r_0-1}\left(s_m+s_{m+r_0}\right)=0 .
$$

A rise of $2r_0$ layers is therefore a translation straight along $c$, so $n\le2r_0$. But $n=2jr_0\ge2r_0$. Together these give

$$
r_0=\frac n2 .
$$

The axis does more than pair the layers: in the smallest cell, it leaves no room for any further merging.

For 4H, a shift by two turns $++--$ into $--++$. For 6H, a shift by three turns $+++---$ into $---+++$. Both crystals have the $6_3$ axis, with $n=4$ and $n=6$, and hence **two and three silicon sites**.

The axis can be located. Its lateral position $\mathbf q$ satisfies $\mathbf q=R\mathbf q+\boldsymbol\tau$. For a $60^\circ$ rotation $R+R^{-1}=2\cos60^\circ=1$, so $1-R=R^{-1}$ and $\mathbf q=R\boldsymbol\tau$. With $\boldsymbol\tau\equiv(k_{n/2}+k_0)\mathbf t$ and $R\mathbf t\equiv-\mathbf t$,

$$
\mathbf q\equiv-(k_0+k_{n/2})\,\mathbf t .
$$

In 4H, $k_0+k_2=0+2$, so $\mathbf q\equiv-2\mathbf t\equiv\mathbf t$ and the axis passes through B. Rotation about B exchanges A and C, which carries ABCB into CBAB, the same sequence two layers on. In 6H, $k_0+k_3=0$, and the axis passes through A.

### The rhombohedral case

In 15R, half of $c$ is 7.5 layers. This is not an integer, so a $6_3$ axis is impossible.

Other operations with $e=-1$ must also be excluded. Any five consecutive steps of 15R contain three plus signs and two minus signs, so their sum is $+1$. An operation with $e=-1$ would turn this sum into $-1$ for another five consecutive steps, a contradiction.

A shift by five with $e=+1$ does exist. It changes each letter by one, so it is a translation by $\mathbf t$ sideways and $5h$ upwards, of length

$$
\sqrt{\frac{a^2}{3}+25h^2}=1.272\ \text{nm}.
$$

This rhombohedral translation reduces fifteen layers to at most five sites. Since 5 is an allowed shift, $r_0$ divides 5. The value $r_0=1$ would require $s_{m+1}=s_m$, because $e=-1$ is excluded, and the steps are not constant. Thus $r_0=5$, and 15R has **five silicon sites**.

Two simpler stackings show the limits. In 2H, with steps $+-$, the screw theorem gives $n/2=1$ site. In 3C all steps are equal, so $r_0=1$ and there is again one site, this time without a $6_3$ axis. The tilted symmetries of 3C cannot reduce that number further.

## Second derivation: operations divided by site symmetry

The count also follows from the orders of symmetry groups, once the translations and the screw axis found above are known. Let $P$ be the set of linear parts of all symmetry operations, with $|P|$ members, and let $S$ be the set of operations that leave a chosen silicon atom in place.

Consider the silicon atoms of one primitive cell, regarding atoms that differ by a lattice translation as the same. Two operations with the same linear part differ by a lattice translation, so each member of $P$ sends the chosen atom to one definite atom of the cell. Each atom reached is reached by $|S|$ members of $P$: if one operation reaches it, the others are that operation preceded by a member of $S$. Distinct members of $S$ have distinct linear parts, since a nonzero translation would move the atom. Hence

$$
\text{equivalent atoms per primitive cell}=\frac{|P|}{|S|}.
$$

**The site symmetry.** A silicon atom has three carbon neighbours at depth $h/4$, forming a triangle around the vertical line through it. An operation that fixes the atom must permute these three. A triangle has six in-plane symmetries about its centre, so $|S|\le6$.

All six are symmetries of the whole crystal. They have $e=+1$, and about an atom at $k_m\mathbf t$ they send a position $k\mathbf t$ to

$$
k_m\mathbf t+R(k-k_m)\mathbf t\equiv k\,\mathbf t\pmod\Lambda .
$$

Every layer is mapped onto itself. Therefore $|S|=6$ for every silicon atom.

**The two possibilities.** $P$ lies within $6mm$, which has 12 members, and contains the six members of $3m$. The order of a subgroup divides the order of the group, so $|P|$ is 6 or 12. With $N$ silicon atoms in the primitive cell,

$$
\text{number of silicon sites}=\frac{6N}{|P|}=
\begin{cases}N/2,&|P|=12,\\ N,&|P|=6.\end{cases}
$$

In 4H and 6H no translation raises the crystal by fewer than 4 or 6 layers, so $N=4$ and $N=6$. The screw axis supplies a $60^\circ$ rotation as a linear part, which lies outside $3m$. Then $|P|=12$, and the counts are $4/2=2$ and $6/2=3$.

In 15R the rhombohedral translation makes $N=5$. If $|P|$ were 12, the five atoms would fall into pairs. Five is odd, so $|P|=6$ and the count is 5.

## What each derivation assumes

Both derivations need a perfect crystal, a preserved basal plane and a vertical direction that cannot be reversed, and both take the screw axis and the translations from the stacking steps. Beyond that they use different facts.

The first relies on the crystal being a sequence of close-packed layers with two possible steps. In return it names the equivalent layers: $m$ and $m+2$ in 4H, $m$ and $m+3$ in 6H, $m$ and $m+5$ in 15R. This tells a calculation which atoms to replace.

The second relies on a translation lattice, on the number of atoms in its primitive cell, and on every silicon atom having the same site symmetry. It gives the count but does not name the pairs. If atoms moved off their threefold axes, $|S|$ would fall and the formula $6N/|P|$ would no longer hold.

Equal layer spacing is not essential to the result. Real layers may shift slightly along $c$. If the shifts respect the operations found above, all the equivalences survive. No new ones can appear, because the necessary half of the shift rule uses the order and lateral registry of the layers, not their exact heights. A surface or a stacking fault removes equivalences, and the count can then rise. In 4H and 6H a uniform strain raises the count only if it destroys all the operations that link different layers of the primitive cell. A strain within the basal plane does not: it keeps the $180^\circ$ screw rotation, which is the $6_3$ operation applied three times, up to a lattice translation.

**The role of carbon.** Suppose the carbon atoms are removed and the equally spaced silicon layers kept. Reversal of $z$ becomes possible. In 6H, reflection in layer 0 exchanges layers 1 and 5, and layer 5 is equivalent to layer 2 through the screw axis. Layers 1 and 2 merge, leaving two classes. In 15R, inversion about an atom of layer 4 sends $m$ to $8-m$, which merges layers 0 and 3 and layers 1 and 2, leaving three. In 4H the number stays at two. The third site of 6H and two of the five in 15R thus owe their separate identity to the polar arrangement of silicon and carbon.

**Seeing the difference.** A layer is called hexagonal (h) if its two neighbouring layers have the same letter, and cubic (k) otherwise. In layer order the inequivalent sites are hk in 4H, hkk in 6H and hkkhk in 15R. The label h or k is therefore too coarse for 6H and 15R.

Carbon atoms on the vertical line through a silicon atom separate the sites. Three positions are enough for 15R: $5h/4=0.315$ nm below, $9h/4=0.567$ nm below, and $11h/4=0.693$ nm above. They are occupied when layers $m-2$, $m-3$ and $m+2$, respectively, share the letter of layer $m$. Reading the sequence gives

- layer 0: none of the three;
- layer 1: the first;
- layer 2: the third;
- layer 3: the second;
- layer 4: the first and third.

The five patterns differ, and no allowed operation can change them. In 6H the two cubic sites already differ at 0.315 nm, while the carbon distances of the hexagonal site and the other cubic site in layer 2 first differ at 0.567 nm. Their silicon distances differ slightly sooner, at $2h=0.504$ nm: only the cubic site has a silicon atom directly two layers above it.

## Phosphorus donors in a 4H channel

Consider a neutral 4H-SiC layer at 300 K with $N_D=10^{17}$ cm$^{-3}$ phosphorus atoms on silicon sites. The silicon density is

$$
\frac{4}{(\sqrt3/2)\,a^2\,(4h)}=4.83\times10^{22}\ \text{cm}^{-3},
$$

so about two silicon sites in a million are occupied by phosphorus. The two classes contain equal numbers of sites, and random incorporation places half the donors on each.

Symmetry permits two ionization energies; it does not supply their values. Rough typical ones are $E_h=60$ meV and $E_k=120$ meV.

A donor is either empty, with statistical weight 1, or holds one electron in $g$ ground states, with weight $g\,e^{(\mu-E_D)/k_BT}$. Here $\mu$ is the Fermi level and $E_D$ the donor level. For a dilute electron gas $n=N_c\,e^{(\mu-E_c)/k_BT}$, where $E_c$ is the band edge. Eliminating $\mu$ and writing $E_i=E_c-E_D$ gives the ionized fraction and the neutrality condition:

$$
f_i=\frac{1}{1+g\,(n/N_c)\,e^{E_i/k_BT}},\qquad n=\frac{N_D}{2}\,(f_h+f_k).
$$

Integrating the Boltzmann factor over $M$ ellipsoidal valleys, with two spin states, gives

$$
N_c=2M\left(\frac{2\pi m_dk_BT}{h_P^2}\right)^{3/2},\qquad m_d=(m_1m_2m_3)^{1/3},
$$

where $h_P$ is Planck's constant. The rough masses 0.58, 0.31 and 0.33 electron masses and $M=3$ give $N_c=1.83\times10^{19}$ cm$^{-3}$. Mass anisotropy is thereby included.

Take $g=2$, which assumes that each donor has a single lowest valley state with two spin states and that its other two valley states lie several $k_BT$ higher. This is a model choice: for phosphorus on a silicon site the splitting may be well below $k_BT$ at 300 K, and the effective $g$ then approaches 6. With $k_BT=25.85$ meV, numerical root finding gives $n=7.35\times10^{16}$ cm$^{-3}$. The terms can be followed by hand. The ratio $n/N_c$ is 0.00401, and the exponentials are 10.2 and 104. Hence

$$
f_h=\frac1{1+0.082}=0.92,\qquad f_k=\frac1{1+0.83}=0.55,
$$

and their average, 0.735, returns $n$. With $g=2$, nearly half the donors on cubic sites keep their electron. If the other two valley states lie 25 meV above the ground state, $f_k$ falls to 0.43 and $n$ to $6.6\times10^{16}$ cm$^{-3}$; for 10 meV the values are 0.38 and $6.2\times10^{16}$ cm$^{-3}$.

One level at the mean energy, 90 meV, would give $7.83\times10^{16}$ cm$^{-3}$, about 6 % more. The sign has a simple cause. As a function of energy, $f$ is concave wherever it exceeds one half, as it does at both levels for $g=2$. At the same $n$, its value at the mean energy then exceeds the mean of its values. The right side of the neutrality condition is thus larger than $n$, and because it falls as $n$ grows, balance returns at a larger $n$.

Of the neglected effects listed here, the first four are of similar size or larger, and the last is negligible. Each change below is relative to the two-level result at 300 K, with the other settings fixed:

- If all three valley states of the donor were degenerate, $g$ would be 6 and $n$ would fall by 20 %. This is the limit of vanishing valley splitting.
- Compensation by acceptors at 5 % of $N_D$ lowers $n$ by 5.6 %.
- A 60:40 site occupation favouring h raises $n$ by 4.3 %.
- Lowering both ionization energies by $e^2N_D^{1/3}/(4\pi\varepsilon_0\varepsilon_r)=6.8$ meV, a rough interaction estimate with $\varepsilon_r=9.8$, raises $n$ by 4.6 %.
- Fermi statistics changes $n$ by $-0.03$ %.

A second conduction band, taken roughly 120 meV higher with the same density of states, would hold about 1 % as many electrons as the first. For the shallower donor, the hydrogen-like radius $e^2/(8\pi\varepsilon_0\varepsilon_rE_h)$ is 1.2 nm. The Mott estimate $(0.25/\text{radius})^3$ then gives $8.5\times10^{18}$ cm$^{-3}$, far above $N_D$, so isolated donors are a reasonable picture. At 450 K the model gives $n=9.3\times10^{16}$ cm$^{-3}$. The ionized fractions are then 0.97 and 0.89, closer together than at 300 K, so the site difference matters less.

The chosen doping is moderate for a real 4H device: higher than in the drift layer of a high-voltage switch and well below that of a contact region. Real layers contain compensating acceptors and defects, and implanted phosphorus need not all become active. The 5 % compensation case shows the scale: the electron density falls by about four fifths of the acceptor density, because some neutral donors ionize in response. With the donor energies known only roughly and the higher valley states of the donor left out, even the first digit of the electron density is uncertain. Shifting both energies by $\pm10$ meV moves $n$ between $6.8$ and $7.8\times10^{16}$ cm$^{-3}$ for $g=2$, and between $5.3$ and $6.4\times10^{16}$ cm$^{-3}$ if all three valley states are degenerate. The number of site classes carries no such uncertainty while the crystal keeps its symmetry.
